# Threshold voltage and minimum field for field-induced nucleation of conducting needles: verification in Python

```python
"""Field-induced nucleation of a conducting needle in an insulating glass film.

Result under test: a half-spheroid (height h, base radius b) on an electrode has
  G(h) = A h - pi eps E^2 h^3 / (3 Lam),   Lam = ln(2h/b) - 1,
  A = pi^2 b sigma/2 + 2 pi b^2 g/3,
whose maximum W varies as 1/E up to a logarithm.  With delay = tau0 exp(W/kT)
the threshold voltage varies as 1/ln(delay/tau0) at fixed Lam.  The isolated
critical needle fits in a film of thickness L only above a field that varies
nearly as 1/L.
sigma: interface energy; g: free-energy density of conductor minus glass;
eps: host permittivity; E: applied field; b: smallest allowed base radius.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.ndimage import label
from scipy.optimize import brentq, minimize_scalar
from scipy.special import eval_legendre, zeta

nm, eV = 1e-9, const.e
sigma, g, b0 = 0.01, -5e6, 0.5 * nm
eps_r, temperature, tau0, L = 15.0, 300.0, 1e-13, 10 * nm
eps = eps_r * const.epsilon_0
kT = const.k * temperature
A = np.pi**2 * b0 * sigma / 2 + 2 * np.pi * b0**2 * g / 3


def lam(h):
    return np.log(2 * h / b0) - 1


def slender_energy(h, E):
    return A * h - np.pi * eps * E**2 * h**3 / (3 * lam(h))


def critical_field(h):
    """Field for which h is the critical height (derived formula)."""
    q = lam(h)
    return np.sqrt(3 * A * q**2 / (np.pi * eps * (3 * q - 1))) / h


def critical_barrier(h):
    q = lam(h)
    return A * h * (2 * q - 1) / (3 * q - 1)


def height_for_delay(delay):
    target = kT * np.log(delay / tau0)
    return brentq(lambda x: (critical_barrier(x * nm) - target) / eV,
                  1.5, 1000) * nm


def peak(energy, low, high):
    """Direct numerical maximum of an energy; bounds in nm."""
    res = minimize_scalar(lambda x: -energy(x * nm) / eV,
                          bounds=(low, high), method="bounded",
                          options={"xatol": 1e-7})
    return res.x * nm, -res.fun * eV


def material_energy(h, b):
    """Exact half-spheroid interface and bulk energy, h > b."""
    e = np.sqrt(1 - (b / h)**2)
    area = np.pi * b**2 + np.pi * b * h * np.arcsin(e) / e
    return sigma * area + g * 2 * np.pi * b**2 * h / 3


def spheroid_energy(h, b, E):
    """Exact half-spheroid energy with the other electrode far away."""
    e = np.sqrt(1 - (b / h)**2)
    depol = (1 - e**2) / e**3 * (np.arctanh(e) - e)
    return material_energy(h, b) - np.pi * eps * E**2 * b**2 * h / (3 * depol)


nodes, weights = np.polynomial.legendre.leggauss(64)


def film_gain(h, thickness, top_degree=39):
    """Electrical gain / E^2 with both electrodes, by image spheroids.

    The focal line charge is expanded in odd Legendre polynomials.
    """
    c = np.sqrt(h**2 - b0**2)
    xi = h / c
    Q = [0.5 * np.log((xi + 1) / (xi - 1))]
    Q.append(xi * Q[0] - 1)
    for n in range(1, top_degree):
        Q.append(((2 * n + 1) * xi * Q[n] - n * Q[n - 1]) / (n + 1))
    degrees = np.arange(1, top_degree + 1, 2)
    rho2 = (xi**2 - 1) * (1 - nodes**2)[:, None]
    dz = xi * nodes[:, None] - nodes[None, :]
    kernel = np.zeros((len(nodes), len(nodes)))
    for m in range(1, 101):
        shift = 2 * m * thickness / c
        kernel += 1 / np.sqrt(rho2 + (dz - shift)**2)
        kernel += 1 / np.sqrt(rho2 + (dz + shift)**2)
    P = eval_legendre(degrees[:, None], nodes[None, :]) * weights
    matrix = ((2 * degrees + 1) / 2)[:, None] * (P @ kernel @ P.T)
    matrix += np.diag(2 * np.array(Q)[degrees])
    rhs = np.zeros(len(degrees))
    rhs[0] = 1
    first = np.linalg.solve(matrix, rhs)[0]
    dipole_per_field = 8 * np.pi * eps * c**2 * h * first / 3
    return dipole_per_field / 4


def film_energy(h, E, thickness):
    return material_energy(h, b0) - E**2 * film_gain(h, thickness)


def depol_quadrature(ratio):
    """Depolarization factor along the long axis, ratio = b/h."""
    def integrand(u):
        s = np.exp(u)
        return s / ((s + 1)**1.5 * (s + ratio**2))
    return ratio**2 / 2 * quad(integrand, -40, 40, limit=400,
                               points=[2 * np.log(ratio), 0])[0]


# Depolarization: defining integral against the slender formula.
ratio = 0.01
slender_depol = ratio**2 * (np.log(2 / ratio) - 1)
assert abs(slender_depol / depol_quadrature(ratio) - 1) < 1e-3

# Reference point: one microsecond delay.
tau_ref = 1e-6
h_ref = height_for_delay(tau_ref)
E_ref, W_ref = critical_field(h_ref), critical_barrier(h_ref)
lam_ref = lam(h_ref)
h_num, W_num = peak(lambda h: slender_energy(h, E_ref), 1.5, 30)
assert abs(h_num / h_ref - 1) < 1e-4
assert abs(W_num / W_ref - 1) < 1e-7

# Local field exponent from direct maximization.
step = 0.002
W_up = peak(lambda h: slender_energy(h, E_ref * np.exp(step)), 1.5, 30)[1]
W_dn = peak(lambda h: slender_energy(h, E_ref * np.exp(-step)), 1.5, 30)[1]
exponent_num = np.log(W_up / W_dn) / (2 * step)
exponent = -2 * lam_ref / (2 * lam_ref - 1)
assert abs(exponent_num - exponent) < 1e-3

# Simple inverse-field law with the logarithm frozen at the critical height.
W_simple = 2 / 3 * A**1.5 * np.sqrt(lam_ref / (np.pi * eps)) / E_ref
assert abs(W_simple / W_num - 1) < 0.05

# Exact spheroid against the slender energy.
h_exact, W_exact = peak(lambda h: spheroid_energy(h, b0, E_ref), 1.5, 30)
assert abs(W_exact / W_ref - 1) < 0.05

# Lowest pass over heights and base radii of prolate shapes (h > b) at E_ref:
# flood the energy surface.
h_grid = np.linspace(0.52, 14, 300) * nm
b_grid = np.linspace(0.5, 6, 120) * nm
HH, BB = np.meshgrid(h_grid, b_grid, indexing="ij")
allowed = HH > 1.005 * BB
surface = np.full(HH.shape, np.inf)
surface[allowed] = spheroid_energy(HH[allowed], BB[allowed], E_ref)
below = label(surface < 0.98 * W_exact)[0]
above = label(surface < 1.02 * W_exact)[0]
assert below[0, 0] > 0 and below[-1, 0] > 0
assert below[0, 0] != below[-1, 0]
assert above[0, 0] == above[-1, 0] > 0
db = 1e-4 * b0
radius_slope = (spheroid_energy(h_exact, b0 + db, E_ref)
                - spheroid_energy(h_exact, b0 - db, E_ref)) / (2 * db)
assert radius_slope > 0

# Compact nucleus: hemisphere in the same field.
drive = abs(g) + 1.5 * eps * E_ref**2
W_hemi = 8 * np.pi * sigma**3 / (3 * drive**2)
W_hemi_num = peak(lambda r: spheroid_energy(1.001 * r, r, E_ref), 0.6, 12)[1]
assert abs(W_hemi_num / W_hemi - 1) < 0.01
assert W_hemi > W_exact


# Activated delay: first-passage integral for diffusion in needle height.
def log_passage(E):
    h_top, W_top = peak(lambda h: spheroid_energy(h, b0, E), 1.5, 30)
    x = np.linspace(1.01 * b0, 1.4 * h_top, 6000)
    u = spheroid_energy(x, b0, E) / kT
    inner = cumulative_trapezoid(np.exp(-u), x, initial=0)
    return np.log(np.trapezoid(np.exp(u) * inner, x)
                  if hasattr(np, "trapezoid")
                  else np.trapz(np.exp(u) * inner, x)), W_top / kT


fast = log_passage(critical_field(height_for_delay(1e-7)))
slow = log_passage(critical_field(height_for_delay(1e-3)))
activation_slope = (slow[0] - fast[0]) / (slow[1] - fast[1])
assert abs(activation_slope - 1) < 0.08


# Threshold voltage against delay, from direct barrier maximization.
def voltage_numeric(delay):
    target = kT * np.log(delay / tau0)
    return L * 1e8 * brentq(
        lambda f: (peak(lambda h: slender_energy(h, f * 1e8), 1.5, 40)[1]
                   - target) / eV, 0.4, 1.5)


V_ref = E_ref * L
log_ref = np.log(tau_ref / tau0)
slope = -(2 * lam_ref - 1) / (2 * lam_ref * log_ref)
slope_num = np.log(voltage_numeric(tau_ref * 1.1)
                   / voltage_numeric(tau_ref / 1.1)) / (2 * np.log(1.1))
assert abs(slope_num / slope - 1) < 2e-3

# Field at which the isolated critical height equals the film thickness.
E_min = critical_field(L)
dh = 1e-4 * L
E_min_num = 1e8 * brentq(
    lambda f: (slender_energy(L + dh, f * 1e8)
               - slender_energy(L - dh, f * 1e8)) / (2 * dh * A), 0.01, 5)
assert abs(E_min_num / E_min - 1) < 1e-5
lam_L = lam(L)
thickness_slope = -1 + (3 * lam_L - 2) / (2 * lam_L * (3 * lam_L - 1))
slope_L_num = np.log(critical_field(L * 1.001)
                     / critical_field(L / 1.001)) / (2 * np.log(1.001))
assert abs(slope_L_num - thickness_slope) < 1e-5
W_limit = critical_barrier(L)

# Film solver: isolated limit, distant-dipole limit and convergence.
h_test = 4 * nm
n_test = depol_quadrature(b0 / h_test)
isolated = np.pi * eps * b0**2 * h_test / (3 * n_test)
assert abs(film_gain(h_test, 1000 * nm) / isolated - 1) < 1e-5
wide = 40 * nm
dipole_shift = isolated * zeta(3) / (2 * np.pi * eps * wide**3)
film_shift = film_gain(h_test, wide) / isolated - 1
assert abs(film_shift / dipole_shift - 1) < 0.06
near = L - b0
assert abs(film_gain(near, L, 29) / film_gain(near, L) - 1) < 1e-3

# Counter-electrode effect at the reference field and at E_min.
h_film, W_film = peak(lambda h: film_energy(h, E_ref, L), 2, 9)
assert 0.95 < W_film / W_exact < 1
h_film_min, W_film_min = peak(lambda h: film_energy(h, E_min, L), 2, 9.5)
assert W_film_min < W_limit


def contact_field(thickness):
    """Field at which the energy maximum reaches a tip gap equal to b."""
    h, d = thickness - b0, 0.01 * nm
    cost = material_energy(h + d, b0) - material_energy(h - d, b0)
    gain = film_gain(h + d, thickness) - film_gain(h - d, thickness)
    return np.sqrt(cost / gain)


E_contact, E_contact2 = contact_field(L), contact_field(2 * L)
contact_slope = np.log(E_contact2 / E_contact) / np.log(2)
assert 0.4 < E_contact / E_min < 1
assert -1.2 < contact_slope < -0.7
profile = [film_energy(h, 0.95 * E_contact, L)
           for h in np.linspace(2 * nm, L - b0, 14)]
assert np.all(np.diff(profile) > 0)

print(f"interface energy sigma = {sigma:.3f} J/m^2")
print(f"free-energy density difference g = {g:.2e} J/m^3")
print(f"minimum base radius b = {b0/nm:.2f} nm")
print(f"relative permittivity = {eps_r:.1f}")
print(f"temperature = {temperature:.0f} K; kT = {kT/eV:.5f} eV")
print(f"attempt time tau0 = {tau0:.1e} s")
print(f"film thickness L = {L/nm:.1f} nm")
print(f"line energy A = {A:.4e} J/m = {A*nm/eV:.4f} eV/nm")
print("Delay table, isolated slender needle:")
for delay in [1e-8, 1e-6, 1e-4, 1e-2]:
    h = height_for_delay(delay)
    E = critical_field(h)
    V_num = voltage_numeric(delay)
    assert abs(V_num / (E * L) - 1) < 1e-5
    V_recip = V_ref * log_ref / np.log(delay / tau0)
    V_line = V_ref * (1 + slope * np.log(delay / tau_ref))
    print(f"delay {delay:.0e} s: ln(delay/tau0) = {np.log(delay/tau0):.3f}, "
          f"h* = {h/nm:.3f} nm, W = {critical_barrier(h)/eV:.4f} eV")
    print(f"  E = {E:.4e} V/m, V = {V_num:.4f} V, "
          f"1/log law {V_recip:.4f} V, linear-log law {V_line:.4f} V")
print("Reference delay 1 microsecond:")
print(f"Lambda = {lam_ref:.4f}; h*/b = {h_ref/b0:.3f}")
print(f"local exponent d ln W/d ln E: formula {exponent:.4f}, "
      f"numerical {exponent_num:.4f}")
print(f"simple 1/E barrier = {W_simple/eV:.4f} eV; "
      f"ratio to full slender barrier = {W_simple/W_ref:.4f}")
print(f"exact-spheroid barrier = {W_exact/eV:.4f} eV")
print(f"hemisphere barrier in same field = {W_hemi/eV:.4f} eV")
print(f"d ln V/d ln delay: formula {slope:.5f}, numerical {slope_num:.5f}")
print(f"first-passage slope d ln(time)/d(W/kT) = {activation_slope:.4f}")
print("Finite film:")
print(f"Lambda at h = L: {lam_L:.4f}")
print(f"isolated-needle minimum field = {E_min:.4e} V/m")
print(f"corresponding voltage = {E_min*L:.4f} V")
print(f"barrier there = {W_limit/eV:.4f} eV; "
      f"delay = {tau0*np.exp(W_limit/kT):.3e} s")
print(f"d ln E_min/d ln L = {thickness_slope:.4f}")
print(f"minimum voltage for 2L = {critical_field(2*L)*2*L:.4f} V")
print(f"two-electrode barrier at reference field = {W_film/eV:.4f} eV; "
      f"ratio to one-electrode value = {W_film/W_exact:.4f}")
print(f"two-electrode critical height at E_min = {h_film_min/nm:.3f} nm")
print(f"two-electrode barrier at E_min = {W_film_min/eV:.4f} eV; "
      f"delay = {tau0*np.exp(W_film_min/kT):.3e} s")
print(f"field with energy maximum at tip gap b = {E_contact:.4e} V/m; "
      f"ratio to E_min = {E_contact/E_min:.4f}")
print(f"contact-limit voltages: L {E_contact*L:.4f} V, "
      f"2L {E_contact2*2*L:.4f} V")
print(f"contact-limit field exponent between L and 2L = {contact_slope:.4f}")
print("all tests passed")
```

Running it gives:

```
interface energy sigma = 0.010 J/m^2
free-energy density difference g = -5.00e+06 J/m^3
minimum base radius b = 0.50 nm
relative permittivity = 15.0
temperature = 300 K; kT = 0.02585 eV
attempt time tau0 = 1.0e-13 s
film thickness L = 10.0 nm
line energy A = 2.2056e-11 J/m = 0.1377 eV/nm
Delay table, isolated slender needle:
delay 1e-08 s: ln(delay/tau0) = 11.513, h* = 3.696 nm, W = 0.2976 eV
  E = 9.0331e+07 V/m, V = 0.9033 V, 1/log law 0.9896 V, linear-log law 0.8584 V
delay 1e-06 s: ln(delay/tau0) = 16.118, h* = 5.043 nm, W = 0.4167 eV
  E = 7.0687e+07 V/m, V = 0.7069 V, 1/log law 0.7069 V, linear-log law 0.7069 V
delay 1e-04 s: ln(delay/tau0) = 20.723, h* = 6.396 nm, W = 0.5357 eV
  E = 5.8335e+07 V/m, V = 0.5833 V, 1/log law 0.5498 V, linear-log law 0.5553 V
delay 1e-02 s: ln(delay/tau0) = 25.328, h* = 7.750 nm, W = 0.6548 eV
  E = 4.9823e+07 V/m, V = 0.4982 V, 1/log law 0.4498 V, linear-log law 0.4037 V
Reference delay 1 microsecond:
Lambda = 2.0044; h*/b = 10.087
local exponent d ln W/d ln E: formula -1.3324, numerical -1.3324
simple 1/E barrier = 0.4226 eV; ratio to full slender barrier = 1.0142
exact-spheroid barrier = 0.4246 eV
hemisphere barrier in same field = 1.4547 eV
d ln V/d ln delay: formula -0.04657, numerical -0.04657
first-passage slope d ln(time)/d(W/kT) = 1.0136
Finite film:
Lambda at h = L: 2.6889
isolated-needle minimum field = 4.0280e+07 V/m
corresponding voltage = 0.4028 V
barrier there = 0.8528 eV; delay = 2.122e+01 s
d ln E_min/d ln L = -0.8404
minimum voltage for 2L = 0.4453 V
two-electrode barrier at reference field = 0.4208 eV; ratio to one-electrode value = 0.9910
two-electrode critical height at E_min = 8.613 nm
two-electrode barrier at E_min = 0.8010 eV; delay = 2.858e+00 s
field with energy maximum at tip gap b = 3.1986e+07 V/m; ratio to E_min = 0.7941
contact-limit voltages: L 0.3199 V, 2L 0.3338 V
contact-limit field exponent between L and 2L = -0.9386
all tests passed
```
